Gibbs adsorption equation: margin comments

Beside "surface excess". The interface is flat and in equilibrium. Uˢ, Sˢ and Nᵢˢ are what remains after subtracting two uniform bulk phases, α and β, extended to a dividing plane of area A. The plane has no volume, so no p dV term appears:

(1) dUˢ = T dSˢ + γ dA + Σ μᵢ dNᵢˢ

Here Nᵢˢ counts atoms, sˢ = Sˢ/A and Γᵢ = Nᵢˢ/A.

Beside "integrate". Let A grow from zero at fixed T and μᵢ, with γ, sˢ and Γᵢ constant. Then (1) sums to

(2) Uˢ = TSˢ + γA + Σ μᵢNᵢˢ

Beside "differentiate". Now T and μᵢ may vary too. Subtracting (1) from the differential of (2) leaves Sˢ dT + A dγ + Σ Nᵢˢ dμᵢ = 0, hence

(3) dγ = −sˢ dT − Σ Γᵢ dμᵢ

Beside "set Γ₁ = 0". Moving the plane a distance δ into β changes Γᵢ by −δ(cᵢα − cᵢβ) and sˢ by −δ(sα − sβ), where c and s are bulk atoms and entropy per volume. Each bulk phase obeys dp = s dT + Σ cᵢ dμᵢ, and both share the same p. The changes therefore cancel in (3). If c₁α ≠ c₁β, one position of the plane gives Γ₁ = 0.

Beside "dilute ideal solute". Take μ₂ = μ°(T) + kT ln(c₂/c°), with μ° independent of pressure. At constant T, dμ₂ = kT d ln c₂, so

(4) Γ₂ = −(1/kT)(∂γ/∂ln c₂)_T

With Γ₂ in moles per area, R replaces k.

Beside "for example". Model liquid silver (1) with dissolved oxygen atoms (2) at 1250 K. The surface has M independent sites of area a, each empty or holding one O atom of energy −ε. The clean surface adds a constant energy γ₀ per area and no entropy. There is no other excess, so Γ₁ = 0. The energy zero makes μ° = 0 at this temperature.

By (2), γA = Uˢ − TSˢ − μ₂N₂ˢ, which is the grand potential −kT ln Ξ. With z = exp[(μ₂ + ε)/kT], the sum over states is Ξ = exp(−γ₀A/kT)(1 + z)^M, so

(5) γ = γ₀ − (kT/a) ln(1 + z)

Counting atoms directly gives the filled fraction θ = z/(1 + z) and Γ₂ = θ/a. Differentiating (5) gives the same: −(∂γ/∂μ₂)_T = θ/a. The other slope, −(∂γ/∂T)_μ₂ = −(k/a)[θ ln θ + (1 − θ) ln(1 − θ)], is the entropy of the two-state sites per area. Both coefficients agree with (3), even for M = 1.

Beside "numerically". Assume a = 0.1 nm² and ε = 0.5 eV. Choose c° = 1000 mol/m³ and c₂ = 10 mol/m³. Then z = (c₂/c°) exp(ε/kT) = 1.04 and θ = 0.509.
Counting: Γ₂ = θ/a = 5.09 nm⁻².
Equation (4): −∂γ/∂ln c₂ = 0.0879 J/m²; division by kT gives 5.09 nm⁻², or 8.45 × 10⁻⁶ mol/m².
The total lowering γ₀ − γ is 0.123 J/m².

Beside "d ln c₂". Equation (4) needs a tangent. Doubling c₂ lowers the model's γ by 0.0710 J/m², more than the tangent value Γ₂kT ln 2 = 0.0609 J/m², because Γ₂ rises with c₂.